## Appendix: Limits and scaling of Whelan dissolution kinetics

### Premises and dimensionless form

A sphere of initial radius $R_0$ and solute concentration $c_P$ dissolves in an infinite matrix, initially at uniform concentration $c_M$. The matrix at the interface is held at $c_I$, with $c_M<c_I<c_P$. The diffusivity $D$ and the three concentrations are constant; capillarity, strain and volume change are excluded. Define

$$k=\frac{2(c_I-c_M)}{c_P-c_I},\qquad \rho=\frac{R}{R_0},\qquad \tau=\frac{Dt}{R_0^2}.$$

The diffusion equation is linear in $c-c_M$, so the concentrations enter the motion through $k$. Dimensional analysis then gives $\rho=f(\tau,k)$ and a lifetime $t_f=(R_0^2/D)\,\tau_f(k)$. Doubling $R_0$ therefore quadruples the lifetime at fixed $k$, and doubling $D$ halves it.

For a fixed interface at $R$, the matrix field is

$$c=c_M+(c_I-c_M)\frac{R}{r}\,\mathrm{erfc}\frac{r-R}{2\sqrt{Dt}}.$$

Solute balance, $(c_P-c_I)\dot R=D\,\partial_r c|_R$, gives the stationary-interface law when the current $R(t)$ is inserted in the flux:

$$\frac{dR}{dt}=-\frac{kD}{2R}-\frac{k}{2}\sqrt{\frac{D}{\pi t}}.$$

### Short and long times

For $\tau\to0$ at fixed $k$, integration of this law gives

$$R_0-R=k\sqrt{\frac{Dt}{\pi}}+\frac{kDt}{2R_0}+\dots$$

The first term is planar; the second is the leading curvature correction. Large $R_0$ or small $D$ at fixed $t$ leads to this same regime.

The two terms of the rate are equal when $\sqrt{\pi Dt}=R$. For $k\to0$ this occurs at $t_c=R_0^2/(\pi D)$, when the radius has fallen by $3kR_0/(2\pi)$. Thereafter the curvature term is the larger one, because $\sqrt{\pi Dt}$ grows while $R$ shrinks. Dropping the transient term gives

$$R^2=R_0^2-kDt,\qquad t_f=\frac{R_0^2}{kD}.$$

### Lifetime at any $k$ in the stationary-interface law

With $s=\sqrt\tau$ and $u=\rho/s$, the law separates:

$$s\frac{du}{ds}=-\frac{u^2+ku/\sqrt\pi+k}{u}.$$

Integration from $s\to0$, where $us\to1$, to $u=0$ yields, for $k<4\pi$,

$$\tau_f=\frac1k\exp\left(-\frac{2p\arccos p}{\sqrt{1-p^2}}\right),\qquad p=\sqrt{\frac{k}{4\pi}}.$$

For $k>4\pi$, the quotient $\arccos p/\sqrt{1-p^2}$ becomes $\mathrm{arcosh}\,p/\sqrt{p^2-1}$. The limits are

$$\tau_f=\frac1k\left(1-\frac{\sqrt{\pi k}}2+\dots\right)\quad(k\to0),$$

$$\tau_f=\frac{\pi}{k^2}\left[1-\frac{2\pi}{k}\left(\ln\frac{k}{\pi}-1\right)+\dots\right]\quad(k\to\infty).$$

The leading forms cross at $k=\pi$, where the full expression is 0.298 times their common value. The second limit belongs to the stationary-interface law, not to the moving-boundary problem.

### The correction when the boundary moves

Let $v=r(c-c_M)$, which obeys the one-dimensional diffusion equation. The balance becomes

$$\frac{dR^2}{dt}=-kD\left[1-\frac{\partial_r v|_R}{c_I-c_M}\right].$$

For $k\to0$ the diffusion length over the lifetime, $R_0/\sqrt k$, is much larger than $R_0$. To leading order the boundary value $v=(c_I-c_M)R(t)$ may therefore be applied at $r=0$. Duhamel's theorem then gives

$$R_0^2-R^2=kDt+k\sqrt{\frac D\pi}\int_0^t\frac{R(t')\,dt'}{\sqrt{t-t'}}.$$

Inserting $R(t')=\sqrt{R_0^2-kDt'}$ in the integral and evaluating it at $t=R_0^2/(kD)$ gives $\sqrt{k/\pi}\,R_0^2$ for the last term. Hence

$$\tau_f=\frac1k\left(1-\sqrt{\frac k\pi}+\dots\right).$$

The stationary-interface law has the right leading lifetime, but its first correction is too large by a factor $\pi/2$.

### Planar particle

A thick planar particle has no initial length scale, so its recession is $2\lambda\sqrt{Dt}$. The similarity solution of the moving-boundary problem requires

$$\sqrt\pi\,\lambda e^{\lambda^2}(1+\mathrm{erf}\,\lambda)=\frac k2.$$

For small $k$ the recession is

$$2\lambda\sqrt{Dt}=k\sqrt{\frac{Dt}{\pi}}\left(1-\frac k\pi+\dots\right).$$

For $k\to\infty$, which means $c_I\to c_P$,

$$\lambda^2=L-\tfrac12\ln L+\dots,\qquad L=\ln\frac{k}{4\sqrt\pi}.$$

Thus $\lambda$ grows as $\sqrt{\ln k}$, whereas the stationary-interface law makes it linear in $k$. Setting the small-$k$ correction to one places the crossover near $k=\pi$.

### Oxide precipitate in silicon: a model at 1200 °C

The assumed parameters are $D=$ 3 × 10⁻¹⁰ cm²/s, and oxygen concentrations $c_I=$ 6 × 10¹⁷, $c_M=$ 4 × 10¹⁷ and $c_P=$ 4.5 × 10²² cm⁻³. They give $k=$ 8.89 × 10⁻⁶. The radii in the table are also assumed. The planar column is the time for a flat face to recede by $R_0$.

| $R_0$ (nm) | $t_c$ (s) | $R_0^2/(kD)$ (h) | planar time (h) |
|---|---|---|---|
| 25 | 0.00663 | 0.651 | 2.30 × 10⁵ |
| 50 | 0.0265 | 2.60 | 9.20 × 10⁵ |
| 100 | 0.106 | 10.4 | 3.68 × 10⁶ |

The moving-boundary correction shortens the spherical lifetime by 0.168 %; the stationary-interface law would give 0.264 %. For the middle radius, the recession up to $t_c$ is 2.12 × 10⁻⁴ nm, and the diffusion length over the lifetime is 16.8 µm.

As $c_M\to c_I$, the leading lifetime diverges as $1/(c_I-c_M)$. In the opposite limit, $c_M=0$, it is shorter than in the table by a factor $c_I/(c_I-c_M)=$ 3.00.